# Concentration-Only and Mixed Constants for Phosphate at 0.1 M Ionic Strength: verification in Python

```python
# Result under test, for H2PO4- <-> H+ + HPO4(2-) at ionic strength I:
#   pK_conc = pK0 - 4 D,   pK_mixed = pK0 - 3 D,
#   D = A*(sqrt(I)/(1+sqrt(I)) - 0.3*I) = -log10(gamma of a singly charged ion)
# pK0: thermodynamic value; pK_conc: all concentrations;
# pK_mixed: activity of H+, concentrations of the phosphates.
# Concentrations and I are in mol/L, relative to the standard 1 mol/L.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

mp.mp.dps = 40
T = 298.15
eps_r = 78.4
pK0 = 7.20
I = 0.1
b_davies = 0.3
kT = const.k * T
eps = eps_r * const.epsilon_0
e = const.e
LN10 = np.log(10.0)


def kappa(ionic):
    """Inverse Debye length in 1/m, ionic strength in mol/L."""
    return np.sqrt(2 * const.N_A * e**2 * 1000 * ionic / (eps * kT))


bjerrum = e**2 / (4 * np.pi * eps * kT)
A = bjerrum * kappa(1.0) / (2 * LN10)


def davies_D(ionic, b=b_davies):
    return A * (np.sqrt(ionic) / (1 + np.sqrt(ionic)) - b * ionic)


D = davies_D(I)
gamma1 = 10**(-D)
gamma2 = 10**(-4 * D)
pK_conc = pK0 - 4 * D
pK_mixed = pK0 - 3 * D

# Example buffer; ion order: H+, H2PO4-, HPO4(2-), Na+, Cl-
charges = [1, -1, -2, 1, -1]
nacl, acid0, base0 = 0.080, 0.005, 0.005


def composition(extent, acid, base):
    s, a, b = mp.mpf(nacl), mp.mpf(acid), mp.mpf(base)
    return [extent, a - extent, b + extent, s + a + 2 * b, s]


ions = [float(c) for c in composition(mp.mpf(0), acid0, base0)]
I_buffer = 0.5 * sum(c * z**2 for c, z in zip(ions, charges))
assert abs(I_buffer - I) < 1e-12

# Debye-Hueckel coefficient from the ion cloud and the charging work
k_d = kappa(I)


def cloud_density(r, q):
    """Charge density around a point charge q, summed over the ions."""
    phi = q * np.exp(-k_d * r) / (4 * np.pi * eps * r)
    return sum(z * e * 1000 * const.N_A * c * (1 - z * e * phi / kT)
               for c, z in zip(ions, charges))


def cloud_charge(q):
    f = lambda s: 4 * np.pi * s**2 * cloud_density(s / k_d, q) / k_d**3 / e
    return quad(f, 1e-9, 40)[0]


def cloud_potential(q):
    """e * potential / kT at the central charge, made by the cloud."""
    f = lambda s: s * cloud_density(s / k_d, q) / (eps * k_d**2) * e / kT
    return quad(f, 1e-9, 40)[0]


assert abs(cloud_charge(e) + 1) < 1e-6
work = quad(lambda lam: cloud_potential(lam * e), 0, 1)[0]
assert abs(work / LN10 + A * np.sqrt(I)) < 1e-6


# Free-energy density over RT, whose derivatives are chemical potentials
def excess(ionic):
    root = mp.sqrt(ionic)
    integral = (ionic - 2 * root + 2 * mp.log(1 + root)
                - mp.mpf(b_davies) * ionic**2 / 2)
    return -2 * mp.log(10) * mp.mpf(A) * integral


def free_energy(c, potential=0):
    ionic = sum(ci * z**2 for ci, z in zip(c, charges)) / 2
    ideal = sum(ci * (mp.log(ci) - 1) for ci in c)
    standard = c[2] * mp.log(10) * mp.mpf(pK0)
    electric = potential * sum(ci * z for ci, z in zip(c, charges))
    return ideal + standard + excess(ionic) + electric


# its excess part must reproduce the Davies coefficients (z = 1 and 2)
for z in (1, 2):
    slope = mp.diff(lambda d: excess(mp.mpf(I) + d * z**2 / 2), 0)
    assert abs(float(slope) / LN10 + z**2 * D) < 1e-10


def equilibrium(acid, base, potential=0):
    """Minimise over the extent; return pK_conc, pK_mixed, pH, -log[H+]."""
    g = lambda u: free_energy(composition(mp.exp(u), acid, base), potential)
    lo, hi = mp.log(mp.mpf('1e-10')), mp.log(mp.mpf('1e-5'))
    for _ in range(130):
        m1, m2 = lo + (hi - lo) / 3, hi - (hi - lo) / 3
        if g(m1) < g(m2):
            hi = m2
        else:
            lo = m1
    c = composition(mp.exp((lo + hi) / 2), acid, base)
    mu_H = mp.diff(lambda h: free_energy([h] + c[1:], potential), c[0])
    pH = -mu_H / mp.log(10)
    p_conc = -mp.log10(c[0])
    log_ratio = mp.log10(c[2] / c[1])
    return [float(v) for v in (p_conc - log_ratio, pH - log_ratio,
                               pH, p_conc)]


eq = equilibrium(acid0, base0)
for acid, base in ((0.005, 0.005), (0.002, 0.006), (0.011, 0.003)):
    found = equilibrium(acid, base)
    assert abs(found[0] - pK_conc) < 3e-6   # extent changes I slightly
    assert abs(found[1] - pK_mixed) < 3e-6

# A uniform potential shifts single-ion activity, not the composition
shift = 0.1
moved = equilibrium(acid0, base0, potential=mp.mpf(shift) * mp.log(10))
assert abs(moved[0] - eq[0]) < 1e-9
assert abs(moved[1] - (eq[1] - shift)) < 1e-9

# Buffer for electrode pH 7.00, with the right and the wrong constant
target = 7.00
ratio_right = 10**(target - pK_mixed)
ratio_wrong = 10**(target - pK_conc)


def buffer_pH(ratio):
    acid = 0.020 / (1 + 3 * ratio)          # keeps I at 0.1 mol/L
    return equilibrium(acid, ratio * acid)[2]


pH_right, pH_wrong = buffer_pH(ratio_right), buffer_pH(ratio_wrong)
assert abs(pH_right - target) < 2e-4        # dissociation alters the ratio
assert abs(pH_wrong - target - D) < 2e-4

# Neglected effects, with rough trial inputs
D_alt = davies_D(I, 0.2)
K_pair = 5.0
sodium = ions[3]
pair_shift = -np.log10(1 + K_pair * gamma2 * sodium)
enthalpy = 4000.0
dT = 5.0
heat_shift = enthalpy / (const.R * LN10) * (1 / (T + dT) - 1 / T)

print(f"temperature: {T:.2f} K; relative permittivity: {eps_r:.1f}")
print(f"thermodynamic pK: {pK0:.2f}; ionic strength: {I:.3f} mol/L")
print(f"buffer NaCl: {nacl:.3f} mol/L")
print(f"buffer NaH2PO4: {acid0:.3f} mol/L; Na2HPO4: {base0:.3f} mol/L")
print(f"total sodium: {sodium:.3f} mol/L")
print(f"ionic strength of buffer: {I_buffer:.3f} mol/L")
print(f"Bjerrum length: {bjerrum*1e9:.4f} nm")
print(f"Debye length at 0.1 mol/L: {1e9/k_d:.4f} nm")
print(f"Debye-Hueckel A: {A:.4f} (dimensionless)")
print(f"sqrt(I): {np.sqrt(I):.5f}")
print(f"sqrt(I)/(1+sqrt(I)): {np.sqrt(I)/(1+np.sqrt(I)):.5f}")
print(f"Davies bracket: {D/A:.5f}")
print(f"D = -log10 gamma(z=1): {D:.4f}")
print(f"-log10 gamma(z=2): {4*D:.4f}")
print(f"gamma of H+ and H2PO4-: {gamma1:.4f}")
print(f"gamma of HPO4(2-): {gamma2:.4f}")
print(f"3 D: {3*D:.4f}; 4 D: {4*D:.4f}")
print(f"thermodynamic K: {10**-pK0:.3e}")
print(f"concentration-only K: {10**-pK_conc:.3e}")
print(f"mixed K: {10**-pK_mixed:.3e}")
print(f"concentration-only pK: {pK_conc:.3f}")
print(f"mixed pK: {pK_mixed:.3f}")
print(f"K_conc / K_mixed = 1/gamma_H: {1/gamma1:.4f}")
print(f"minimisation, concentration-only pK: {eq[0]:.5f}")
print(f"minimisation, mixed pK: {eq[1]:.5f}")
print(f"equimolar buffer: pH {eq[2]:.3f}, -log10[H+] {eq[3]:.3f}")
print(f"potential test: imposed log10 a_H shift {shift:.2f}")
print(f"  change of pK_conc: {abs(moved[0]-eq[0]):.4f}")
print(f"  change of pK_mixed: {moved[1]-eq[1]:.4f}")
print(f"target electrode pH: {target:.2f}")
print(f"base/acid ratio from mixed pK: {ratio_right:.3f}")
print(f"base/acid ratio from pK_conc (wrong): {ratio_wrong:.3f}")
print(f"pH obtained with right ratio: {pH_right:.3f}")
print(f"pH obtained with wrong ratio: {pH_wrong:.3f}")
print(f"Davies coefficient 0.2: pK_conc {pK0-4*D_alt:.3f}")
print(f"Davies coefficient 0.2: pK_mixed {pK0-3*D_alt:.3f}")
print(f"trial Na-HPO4 association constant: {K_pair:.1f} (rough)")
print(f"pairing shift of both apparent pK: {pair_shift:.3f}")
print(f"rough reaction enthalpy: {enthalpy/1000:.1f} kJ/mol")
print(f"shift of thermodynamic pK for +{dT:.0f} K: {heat_shift:.3f}")
print("tests ok")
```

It prints:

```
temperature: 298.15 K; relative permittivity: 78.4
thermodynamic pK: 7.20; ionic strength: 0.100 mol/L
buffer NaCl: 0.080 mol/L
buffer NaH2PO4: 0.005 mol/L; Na2HPO4: 0.005 mol/L
total sodium: 0.095 mol/L
ionic strength of buffer: 0.100 mol/L
Bjerrum length: 0.7149 nm
Debye length at 0.1 mol/L: 0.9614 nm
Debye-Hueckel A: 0.5106 (dimensionless)
sqrt(I): 0.31623
sqrt(I)/(1+sqrt(I)): 0.24025
Davies bracket: 0.21025
D = -log10 gamma(z=1): 0.1074
-log10 gamma(z=2): 0.4294
gamma of H+ and H2PO4-: 0.7810
gamma of HPO4(2-): 0.3720
3 D: 0.3221; 4 D: 0.4294
thermodynamic K: 6.310e-08
concentration-only K: 1.696e-07
mixed K: 1.325e-07
concentration-only pK: 6.771
mixed pK: 6.878
K_conc / K_mixed = 1/gamma_H: 1.2804
minimisation, concentration-only pK: 6.77057
minimisation, mixed pK: 6.87793
equimolar buffer: pH 6.878, -log10[H+] 6.771
potential test: imposed log10 a_H shift 0.10
  change of pK_conc: 0.0000
  change of pK_mixed: -0.1000
target electrode pH: 7.00
base/acid ratio from mixed pK: 1.325
base/acid ratio from pK_conc (wrong): 1.696
pH obtained with right ratio: 7.000
pH obtained with wrong ratio: 7.107
Davies coefficient 0.2: pK_conc 6.750
Davies coefficient 0.2: pK_mixed 6.863
trial Na-HPO4 association constant: 5.0 (rough)
pairing shift of both apparent pK: -0.071
rough reaction enthalpy: 4.0 kJ/mol
shift of thermodynamic pK for +5 K: -0.012
tests ok
```
